# In-plane spin torque from collinear spin currents in a lattice tunnel junction

## Question

Two semi-infinite ferromagnets are separated by $N$ nonmagnetic barrier layers. The lattice is simple cubic with spacing $a$, one orbital per site and hopping $-t$, with $t>0$. Transport is coherent, the wavevector $\mathbf k$ parallel to the layers is conserved, and there is no spin-orbit coupling. The unit vectors $\mathbf u_L$ and $\mathbf u_R$ give the majority-spin directions of the two magnets, and $\theta$ is the angle between them.

For each $\mathbf k$ the junction is a chain. With $w(\mathbf k)=2t(2-\cos k_xa-\cos k_ya)$, an electron of energy $E$ has longitudinal energy $e=E-w$. The constant $-4t$ left over from the parallel motion is included in the chain's on-site energies. A magnet has the on-site term $\bar\varepsilon-\tfrac{\Delta}{2}\mathbf u\cdot\boldsymbol\sigma$, so its majority level lies lower by $\Delta$. Barrier site $n$ has level $\varepsilon_n$, with $\varepsilon_n-e>2t$ at every energy that matters.

It is claimed that the in-plane torque at $\theta=90^\circ$ equals half the difference between the longitudinal spin currents of the antiparallel (AP) and parallel (P) configurations, up to sign. Parts (a) to (f) examine this claim at fixed bias.

## (a) Find the spin current on a bond and relate it to the torque on a magnet.

**Answer.** The chain equation is

$$i\hbar\dot\psi_n=h_n\psi_n-t\psi_{n+1}-t\psi_{n-1},$$

where $h_n$ is the on-site term. For $\mathbf s_n=\psi_n^\dagger\boldsymbol\sigma\psi_n$ this gives

$$\dot{\mathbf s}_n=\frac{2}{\hbar}\,\mathrm{Im}\,\psi_n^\dagger\boldsymbol\sigma\,(h_n\psi_n-t\psi_{n+1}-t\psi_{n-1}).$$

Define the flow from $n$ to $n+1$ as

$$\mathbf j_n=\frac{2t}{\hbar}\,\mathrm{Im}\,\psi_n^\dagger\boldsymbol\sigma\psi_{n+1}.$$

Since $\boldsymbol\sigma$ is Hermitian, $\mathrm{Im}\,\psi_n^\dagger\boldsymbol\sigma\psi_{n-1}=-\mathrm{Im}\,\psi_{n-1}^\dagger\boldsymbol\sigma\psi_n$. The hopping terms therefore give $\mathbf j_{n-1}-\mathbf j_n$. For the exchange term use $\sigma_i\sigma_j=\delta_{ij}+i\epsilon_{ijk}\sigma_k$:

$$\dot{\mathbf s}_n=\mathbf j_{n-1}-\mathbf j_n-\frac{\Delta}{\hbar}\,\mathbf u\times\mathbf s_n .$$

In a steady state the spin current is constant in the barrier, where $\Delta=0$. In a magnet its loss is $(\Delta/\hbar)\sum_n\mathbf u\times\mathbf s_n$. Multiplied by $\hbar/2$, this is the angular momentum that the electrons give to the magnetization per unit time.

Let $\mathbf Q$ be the flow of spin angular momentum per area through the barrier, positive from left to right. If all transverse spin is absorbed in the right magnet, its torque per area is the part of $\mathbf Q$ perpendicular to $\mathbf u_R$. The left magnet receives minus the part perpendicular to $\mathbf u_L$. "In-plane" means in the plane of $\mathbf u_L$ and $\mathbf u_R$.

## (b) Eliminate the barrier.

**Answer.** Let $\psi_L$ and $\psi_R$ be the amplitudes on the magnetic sites next to the barrier, and let $G=(e-H_B)^{-1}$ belong to the isolated barrier. It is real and spin-independent, because $e$ lies outside the barrier spectrum. The barrier equations give

$$\psi_1=-t\,(G_{11}\psi_L+G_{1N}\psi_R).$$

Define $s_L=t^2G_{11}$, $s_R=t^2G_{NN}$ and $\tau=t^2G_{1N}$. The end-site equation on the left, $(e-h_L)\psi_L+t\psi_{-1}+t\psi_1=0$, where $\psi_{-1}$ is the next amplitude inside the magnet, becomes

$$(e-h_L-s_L)\psi_L+t\psi_{-1}=\tau\psi_R .$$

The right side is analogous. The barrier thus shifts the end levels by $s_L,s_R$ and couples them by $\tau$. In the bond current $\mathrm{Im}\,\psi_L^\dagger\boldsymbol\sigma\psi_1$ the $G_{11}$ term is real and drops out, leaving

$$\mathbf j=-\frac{2\tau}{\hbar}\,\mathrm{Im}\,\psi_L^\dagger\boldsymbol\sigma\psi_R .$$

## (c) Find the spin transmission for electrons incident from the left.

**Answer.** In a lead, spin mode $m$ with level $\varepsilon_m$ has the factor $\lambda_m=e^{ik_m}$ per site, where $e-\varepsilon_m=-t(\lambda_m+1/\lambda_m)$. The outgoing root has $\sin k_m>0$, and a closed mode has real $\lambda_m$ with $|\lambda_m|<1$. Let $\Lambda=\sum_m\lambda_m\chi_m\chi_m^\dagger$, with $\chi_m$ the lead's spinors.

An outgoing wave on the right continues with $\Lambda_R\psi_R$, so

$$\psi_R=\tau g_R\psi_L,\qquad g_R=(e-h_R-s_R+t\Lambda_R)^{-1}.$$

On the left, a unit incident wave in mode $m$ gives $\psi_{-1}=\Lambda_L\psi_L+(e^{-ik_m}-e^{ik_m})\chi_m$. With $g_L$ defined like $g_R$,

$$g_L^{-1}\psi_L=\tau^2g_R\psi_L+2it\sin k_m\,\chi_m .$$

Hence

$$\psi_L=Dg_L\,(2it\sin k_m)\chi_m,\qquad D=(1-\tau^2g_Lg_R)^{-1}.$$

Divide $\mathbf j$ by the incident flux $2t\sin k_m/\hbar$ and sum over open modes. With $\Gamma_L=\sum_m2t\sin k_m\,\chi_m\chi_m^\dagger$ the result is

$$q_i=-2\tau^2\,\mathrm{Im\,Tr}\,[\sigma_i g_RDA_LD^\dagger],\qquad A_L=g_L\Gamma_Lg_L^\dagger .$$

Moreover $g_L^{-1}-(g_L^{-1})^\dagger=i\Gamma_L$, so $A_L=i(g_L-g_L^\dagger)$, the spectral function of the left end site. Define $A_R$ likewise. Up to this point nothing has been expanded in $\tau$.

**Electrons from the right.** With both magnetizations in the $xz$ plane the Hamiltonian is a real symmetric matrix, and so the full Green function is symmetric. Scattering states from both sides, filled equally, sum to its spectral function, which is then real. The in-plane matrices $\sigma_x,\sigma_z$ are also real, so the imaginary part that defines their current vanishes. The two incidences therefore give opposite in-plane currents at each energy, and the net in-plane current carries the factor $f_L-f_R$ of the Fermi functions. The argument fails for $\sigma_y$, which is imaginary; an out-of-plane torque can exist in equilibrium.

## (d) Evaluate the claim to leading order in $\tau$. Which magnet must be reversed?

**Answer.** Set $D=1$. Write $A_\alpha=a_\alpha+b_\alpha\mathbf u_\alpha\cdot\boldsymbol\sigma$, where $a_\alpha$ and $b_\alpha$ are half the sum and half the difference of the majority and minority spectral functions. Split $g_R=R_R-\tfrac{i}{2}A_R$ with $R_R$ Hermitian. Then

$$q_i=\tau^2\,\mathrm{Re\,Tr}[\sigma_iA_RA_L]-2\tau^2\,\mathrm{Im\,Tr}[\sigma_iR_RA_L].$$

For $X=x_0+\mathbf x\cdot\boldsymbol\sigma$ and $Y=y_0+\mathbf y\cdot\boldsymbol\sigma$,

$$\mathrm{Tr}[\sigma_iXY]=2\,[x_0y_i+y_0x_i+i(\mathbf x\times\mathbf y)_i].$$

The second term of $q_i$ is thus proportional to $\mathbf u_R\times\mathbf u_L$ and lies out of the plane. The first gives

$$\mathbf q_{\rm in}=2\tau^2\,(a_Rb_L\mathbf u_L+a_Lb_R\mathbf u_R).$$

The part perpendicular to $\mathbf u_R$ has size $2\tau^2a_Rb_L\sin\theta$, positive towards $\mathbf u_L$. Now keep $\mathbf u_R$ fixed, reverse $\mathbf u_L$ for AP, and measure along $\mathbf u_R$:

$$q_P=2\tau^2(a_Lb_R+a_Rb_L),\qquad q_{AP}=2\tau^2(a_Lb_R-a_Rb_L).$$

Half the difference is $2\tau^2a_Rb_L$, the torque transmission at $90^\circ$. The same weights sum all channels, so to leading order

$$T_R(\theta)=\frac{Q_P-Q_{AP}}{2}\,\sin\theta .$$

Counting the torque positive away from $\mathbf u_L$ gives the form $(Q_{AP}-Q_P)/2$.

The spin axis must belong to the magnet whose torque is sought. If $\mathbf u_L$ is fixed and $\mathbf u_R$ reversed, half the difference along $\mathbf u_L$ is $2\tau^2a_Lb_R$, which is minus the torque transmission on the left magnet. In terms of the currents measured along $\mathbf u_R$ it corresponds to $(Q_P+Q_{AP})/2$.

For identical magnets, a symmetric barrier and vanishing bias, $a_Lb_R=a_Rb_L$. Then $Q_{AP}=0$ and $T_R(90^\circ)=Q_P/2$ to this order. A finite bias shifts the two magnets' levels relative to each other and removes this simplification.

## (e) Is the equality an identity? Bound its error.

**Answer.** It is not an identity in general, because $D$ depends on the angle between the magnets; part (f) gives junctions with a nonzero mismatch. Let $x=\tau^2\|g_L\|\|g_R\|<1$, with operator norms, which do not depend on the directions $\mathbf u_\alpha$. The geometric series gives $\|D-1\|\le x/(1-x)$, and therefore

$$\|DA_LD^\dagger-A_L\|\le\|A_L\|\,[(1-x)^{-2}-1].$$

Use $|\mathrm{Tr}\,\sigma_iM|\le2\|M\|$ and $\|A_L\|\le2\|g_L\|$. Each component of $\mathbf q$ then differs from its leading value by at most $8x[(1-x)^{-2}-1]$. The torque contributes one such error and the half difference at most another:

$$\left|q_{90}-\frac{q_P-q_{AP}}2\right|\le16x\,[(1-x)^{-2}-1]\simeq32x^2 .$$

Here $q_{90}$ is the torque transmission at $90^\circ$, and the last form is for small $x$.

To bound $x$, note that $g^{-1}$ has eigenvalues $-t/\lambda_m-s$, of modulus at least $t-|s|$. The shift obeys $|s|<t$: building the barrier site by site gives $s_n=t^2/(e-\varepsilon_n-s_{n+1})$, whose denominator exceeds $t$ in modulus if $|s_{n+1}|<t$, and the recursion starts from zero. So

$$x\le\bar x=\frac{\tau^2}{(t-|s_L|)(t-|s_R|)} .$$

For a flat barrier put $\varepsilon_B-e=2t\cosh\kappa$. The barrier solution is

$$\psi_1=\frac{\psi_L\sinh N\kappa+\psi_R\sinh\kappa}{\sinh(N+1)\kappa}.$$

Comparison with $\psi_1=-(s_L\psi_L+\tau\psi_R)/t$ gives

$$s_L=s_R=-t\,\frac{\sinh N\kappa}{\sinh(N+1)\kappa},\qquad \tau=-t\,\frac{\sinh\kappa}{\sinh(N+1)\kappa}.$$

With $\sinh(N+1)\kappa-\sinh N\kappa=2\cosh[(N+\tfrac12)\kappa]\sinh(\kappa/2)$,

$$\bar x=\left[\frac{\cosh(\kappa/2)}{\cosh((N+\frac12)\kappa)}\right]^2\longrightarrow(1+e^{-\kappa})^2e^{-2N\kappa}.$$

The torque in a channel starts at order $\tau^2$ and the mismatch at order $\tau^4$ or higher. If neither leading coefficient vanishes, their ratio falls as $e^{-2\kappa N}$. Where $b_L$ passes through zero the torque vanishes to leading order, and a relative error is no longer useful.

One limit is free of error. If the right lead has no exchange splitting, $g_R$ is a spin scalar and $\mathbf q$ simply rotates with $\mathbf u_L$. Its component along $\mathbf u_L$ at $90^\circ$ then equals $(q_P-q_{AP})/2$ for any $\tau$, although no magnet is left to receive a torque.

## (f) Evaluate a 1 nm junction at 0.3 V and 300 K, and judge the model.

Take $a=0.25$ nm, $t=1$ eV and $N=4$. Before bias, the chain levels are 0 (majority), 1.6 eV (minority) and 3 eV (barrier), measured from the Fermi level. The barrier band bottom is then 1 eV above it. The bias $V$ raises the left levels and chemical potential by $eV/2$, lowers the right ones by $eV/2$, and falls linearly across the barrier.

**Answer.** One mode carries $dE/(2\pi\hbar)$ electrons per unit time, each with spin $\hbar/2$. With $\mathbf q$ for left incidence, the in-plane flow is

$$\mathbf Q=\frac1{4\pi}\int de\,F(e)\,\mathbf q(e),\qquad F(e)=\int\frac{d^2k}{(2\pi)^2}\,[f_L-f_R]_{E=e+w(\mathbf k)} .$$

**One channel.** At $e=0$ in the biased junction, $\tau=-0.01821$ eV. The majority and minority spectral functions are 1.8456 and 1.9730 eV$^{-1}$ on the left, and 1.6399 and 2.3642 eV$^{-1}$ on the right. Thus $b_L=-0.0637$ ($-0.06369$ before rounding), $a_R=2.0021$, $a_L=1.9093$ and $b_R=-0.3622$ eV$^{-1}$, and

$$2\tau^2a_Rb_L=2(3.315\times10^{-4})(2.0021)(-0.06369)=-8.45\times10^{-5}.$$

Similarly $2\tau^2a_Lb_R=-4.59\times10^{-4}$, so $q_P\simeq-5.43\times10^{-4}$ and $q_{AP}\simeq-3.74\times10^{-4}$. Half their difference returns the torque value.

Solving the lattice scattering equations without expansion gives $-8.444\times10^{-5}$ for the torque and $-8.463\times10^{-5}$ for the half difference. They differ by 0.22% of the torque. With $s_L=-0.3687$ eV and $s_R=-0.3960$ eV, $\bar x=8.7\times10^{-4}$ and the bound is about $2.4\times10^{-5}$, far above the actual difference of $1.8\times10^{-7}$.

**All channels.** The unexpanded scattering solutions were integrated with Gauss–Legendre points in $e$ and a midpoint mesh in $\mathbf k$:

- $Q_P=1.1294$ and $Q_{AP}=-1.0034$ µJ/m$^2$
- $(Q_P-Q_{AP})/2=1.0664$ µJ/m$^2$
- $T_R(90^\circ)=1.0665$ µJ/m$^2$, equivalent to 0.324 MA/cm$^2$ after multiplication by $2e/\hbar$, with $e$ here the elementary charge

The mismatch is $-0.012\%$ of the torque. At $30^\circ$, $60^\circ$, $120^\circ$ and $150^\circ$, $T_R/\sin\theta$ lies between 1.0664 and 1.0667 µJ/m$^2$.

The integrated torque is positive although the channel at $e=0$ is negative. Below $e=-0.25$ eV the left minority mode is closed, so $b_L>0$ wherever the majority mode is open. Since $F$ and $a_R$ are not negative, the energies with $b_L>0$ must outweigh the others. The torque on the left magnet is only $-0.0629$ µJ/m$^2$, and $-(Q_P+Q_{AP})/2=-0.0630$ µJ/m$^2$. Taking the wrong spin axis would therefore change the magnitude here by a factor of about 17.

With bias, levels and temperature fixed, thickness changes the result as follows.

| $N$ | $T_R(90^\circ)$ (µJ/m$^2$) | mismatch / torque |
|---|---|---|
| 1 | 1259 | $-3.6\%$ |
| 2 | 118.0 | $-0.40\%$ |
| 3 | 10.97 | $-0.064\%$ |
| 4 | 1.067 | $-0.012\%$ |
| 5 | 0.1075 | $-0.0025\%$ |

The integrated mismatch mixes channels with different $\kappa$ and need not follow one exponential. For a single channel at $e=-0.2$ eV and zero bias, going from $N=5$ to 6 multiplies the relative mismatch by 0.1232. This agrees with $e^{-2\kappa}$ for $\cosh\kappa=1.6$.

**Comparison with real junctions.** The thickness, barrier height and bias lie roughly in the regime of CoFeB/MgO memory junctions. The model gives resistance-area products of 28.9 (P) and 37.1 Ω µm$^2$ (AP), hence a magnetoresistance of 28%; near zero bias the model gives 41%. Real junctions of this type typically exceed 100% at low bias, and their magnetoresistance falls as the bias grows; a single orbital cannot represent the symmetry selection of their bands. The mean field, 0.3 V over the five spacings between the magnetic end sites, is 2.4 MV/cm (3.0 MV/cm if the drop is confined to 1 nm). This is below the rough breakdown scale of 10 MV/cm for thin MgO. Complete absorption is a doubtful assumption for a thin free layer. In the semi-infinite right magnet, the in-plane transverse current oscillates in sign with depth and still reaches, in magnitude, up to 62% of its entering value at depths of 1.5 to 5 nm, and up to 4.5% at 25 to 50 nm. For some layer thicknesses between 1.5 and 5 nm the deposited torque could thus differ from $T_R$ by tens of per cent, before reflection at the far face is considered.

Image forces matter too. For a rough relative permittivity of 3, the mid-barrier lowering $e^2\ln2/(4\pi\epsilon_0\epsilon_rd)$, with $e$ the elementary charge and $d=1$ nm, is 0.33 eV. Applied to every barrier site, it raises the torque to 2.26 µJ/m$^2$, while the mismatch grows in magnitude from 0.012% to 0.09% of the torque. This uniform shift is only a rough estimate, because the classical lowering is smallest at mid-barrier and grows towards the magnets. With the position-dependent classical image potential, the result depends on where the image planes are placed. Planes on the magnetic end sites give 2.29 µJ/m$^2$ and a mismatch of 0.13% in magnitude. Planes half a spacing outside the outer barrier sites give $-0.81$ µJ/m$^2$ and 2.3%. In this last case the level of the right outer barrier site falls to 1.95 eV, so $\varepsilon_n-e>2t$ fails there near $e=0$ and the bound through $\bar x$ in part (e) is no longer guaranteed. The energies that carry the current still lie below the barrier spectrum, so the elimination in part (b) remains valid. These values keep the bias falling between the magnetic end sites; if it is confined to the 1 nm between the half-spacing planes, the last case becomes $-0.33$ µJ/m$^2$ and 5.5%. The classical form is unreliable so close to an interface, so the model fixes neither the size nor the sign of the torque in a real junction. Magnons, inelastic tunnelling, disorder and spin-orbit coupling are absent, and their effects are not estimated here.

Numbers in the example were calculated in double precision.
